Dear colleague,

An integral over the correlation factor r₁₂ = |r₁ − r₂| can be evaluated from fits to its two densities, with an error bounded by the errors in their electrostatic potentials, provided that each fit carries the charge of the density it replaces. I will derive this for you, extend it to the commutator of r₁₂ with the kinetic energy, and then put numbers to it for a model of the H₂ bond.

1. Premises and notation

I use atomic units, with lengths in bohr and energies in hartree, so the kinetic energy operator is T = −½∇². Integrals without limits run over all of three-dimensional space. The letters r and k denote vectors in the arguments of functions, in differences such as r − r′ and in dot products, and they denote lengths elsewhere.

By a density I mean a real, continuous, bounded function ρ(r), of either sign, for which ∫(1 + r)|ρ| d³r is finite. Its charge, Fourier transform and potential are

Q_ρ = ∫ρ(r) d³r,
F_ρ(k) = ∫ρ(r) exp(−ik·r) d³r,
V_ρ(r) = ∫ρ(r′)/|r − r′| d³r′.

The transform is continuous, and F_ρ(0) = Q_ρ. I call a density chargeless when its charge is zero; it may still have a dipole or higher moments. For two densities I write

(ρ|r₁₂|τ) = ∬ρ(r₁) r₁₂ τ(r₂) d³r₁ d³r₂.   (1)

This form is symmetric and bilinear, and it converges absolutely because r₁₂ ≤ r₁ + r₂.

Orbitals are real and twice continuously differentiable, and they decay at least exponentially, together with their first and second derivatives. The product of two orbitals is then a density, whose charge is their overlap.

2. The transform of r₁₂

The function r is not integrable, so its transform has to be defined by a limit. For ε > 0 the screened Coulomb kernel exp(−εr)/r has the transform 4π/(k² + ε²). Differentiating twice with respect to ε turns the kernel into r exp(−εr), and its transform into

8π(3ε² − k²)/(k² + ε²)³ → −8π/k⁴ as ε → 0, for k ≠ 0.   (2)

The limit is not integrable at k = 0, so you cannot insert it into a Fourier integral as it stands. To find how it acts on densities, start from the convergent integral of (1 − cos k·r)/k⁴. The average of cos k·r over the directions of k is sin(kr)/(kr), and the substitution ξ = kr gives

∫(1 − cos k·r)/k⁴ d³k = 4πr ∫₀^∞ (ξ − sin ξ)/ξ³ dξ.

Integrate by parts twice. The boundary terms vanish at both ends, and the last integral is Dirichlet's:

∫₀^∞ (ξ − sin ξ)/ξ³ dξ = ½∫₀^∞ (1 − cos ξ)/ξ² dξ = ½∫₀^∞ (sin ξ)/ξ dξ = π/4.

With r₁ − r₂ in place of r we therefore have

r₁₂ = (1/π²) ∫[1 − cos k·(r₁ − r₂)]/k⁴ d³k.   (3)

Put (3) into (1). The integrand of (3) is non-negative and (1) converges absolutely, so Fubini's theorem lets us integrate over r₁ and r₂ first. The 1 gives the product of the charges, and the cosine gives the real part of F_ρ* F_τ, where the star means complex conjugation:

(ρ|r₁₂|τ) = (1/π²) ∫[Q_ρ Q_τ − Re(F_ρ* F_τ)]/k⁴ d³k.   (4)

Since 1/π² = 8π/(2π)³, the second term is the Fourier integral with the kernel −8π/k⁴ of (2). The first term is the subtraction that makes it converge at k = 0, and it disappears when either density is chargeless.

3. The anti-Coulomb metric

Let D and E be chargeless. Equation (4) becomes

−(D|r₁₂|E) = (1/π²) ∫Re(F_D* F_E)/k⁴ d³k.   (5)

To connect this with potentials we need two bounds on F_D. Because Q_D = 0, we may replace exp(−ik·r) by exp(−ik·r) − 1 in the transform, and the modulus of that difference is at most kr. Hence |F_D| ≤ k∫r|D| d³r. Directly from the definition we also have |F_D| ≤ ∫|D| d³r. So |F_D|²/k⁴ is bounded by a constant times 1/k² near the origin and by a constant times 1/k⁴ far from it. Both bounds are integrable in their regions of three-dimensional k space, which makes F_D/k² square integrable.

By the convolution theorem, the potential of D formed with the screened kernel has the transform 4πF_D/(k² + ε²). As ε → 0, dominated convergence shows that this transform tends to 4πF_D/k² in the mean square, while the screened potential tends to V_D at each point. Thus V_D is square integrable and has the transform 4πF_D/k². The same holds for E, and Parseval's theorem gives

∫V_D V_E d³r = [16π²/(2π)³] ∫Re(F_D* F_E)/k⁴ d³k = (2/π) ∫Re(F_D* F_E)/k⁴ d³k.   (6)

Equations (5) and (6) contain the same k integral, and the ratio of their prefactors is 1/(2π). This is the central result:

−(D|r₁₂|E) = (1/2π) ∫V_D V_E d³r,
‖D‖² ≡ −(D|r₁₂|D) = (1/2π) ∫V_D² d³r ≥ 0.   (7)

Here and below 1/2π means 1/(2π). If ‖D‖ = 0, then (5) forces the continuous function F_D to vanish, and D = 0 by the uniqueness of the Fourier transform. So −r₁₂ defines an inner product on the chargeless densities, which is the anti-Coulomb metric. The Cauchy–Schwarz inequality for it reads

|(D|r₁₂|E)| ≤ ‖D‖ ‖E‖.   (8)

When D is the difference between a density and a fit of equal charge, V_D is the error in the fitted potential. You can then read ‖D‖² as the squared error of the potential, integrated over all space with uniform weight and divided by 2π.

4. Why the charge has to be fixed

The condition Q_D = 0 cannot be dropped from (7). If Q_D ≠ 0, then |F_D|² tends to Q_D² at k = 0 and the integral of |F_D|²/k⁴ diverges there, whereas (D|r₁₂|D) stays finite.

The sign is lost as well. For a non-negative density f that is not identically zero, the integrand of (1) is non-negative and (f|r₁₂|f) is positive. Suppose you tried to fit ρ by a multiple cf, minimising −(ρ − cf|r₁₂|ρ − cf) over c. That expression is a quadratic in c with the negative leading coefficient −(f|r₁₂|f), so it falls without limit as c grows and has no minimum.

5. The fit with a charge constraint

Take n linearly independent densities f₁, …, fₙ as fitting functions, with charges q₁, …, qₙ that are not all zero. Write the fit and its residual as

ρ̃ = Σᵢ cᵢfᵢ,   D_ρ = ρ − ρ̃,

and define Aᵢⱼ = (fᵢ|r₁₂|fⱼ) and Bᵢ = (fᵢ|r₁₂|ρ). The constraint Σᵢ qᵢcᵢ = Q_ρ makes the residual chargeless, so that (7) applies to it. Expanding the square gives

‖D_ρ‖² = −(ρ|r₁₂|ρ) + 2Σᵢ cᵢBᵢ − Σᵢⱼ cᵢAᵢⱼcⱼ.   (9)

Subtract 2λ(Σᵢ qᵢcᵢ − Q_ρ), with a Lagrange multiplier λ, and set the derivatives with respect to the cᵢ and λ to zero. You obtain n + 1 linear equations:

Σⱼ Aᵢⱼcⱼ + λqᵢ = Bᵢ,   Σⱼ qⱼcⱼ = Q_ρ.   (10)

The first n of them say that (fᵢ|r₁₂|D_ρ) = λqᵢ. I write λ_ρ for the multiplier that belongs to ρ. By linearity, any combination h of the fitting functions obeys

(h|r₁₂|D_ρ) = λ_ρ Q_h.   (11)

The system (10) has a unique solution. To see this, set its right-hand sides to zero and let h = Σᵢ cᵢfᵢ be formed from a solution. The last equation makes h chargeless. Multiplying the others by cᵢ and summing gives (h|r₁₂|h) = 0, so h = 0 by section 3. Linear independence makes every cᵢ zero, and then λ = 0 because some qᵢ is not zero. The matrix of the system is therefore invertible.

The solution is the minimum. Any other fit with the right charge has the form ρ̃ + h, where h is a chargeless combination of the fitting functions. By (11) the cross term vanishes, and

‖D_ρ − h‖² = ‖D_ρ‖² + ‖h‖².

Among all fits of the right charge in the given set, (10) thus selects the one with the smallest integrated squared error in the potential.

The matrix A is negative definite on the subspace Σᵢ qᵢcᵢ = 0, of dimension n − 1, so by the min–max theorem it has at least n − 1 negative eigenvalues. If one fitting function is non-negative, its diagonal element is positive, and the remaining eigenvalue must be positive. The constraint confines the search to directions along which (9) curves upward.

6. The robust estimate and its error

Fit two densities ρ and τ in this way, and let I = (ρ|r₁₂|τ) be the integral you want. The plain estimate is I_plain = (ρ̃|r₁₂|τ̃). Inserting ρ = ρ̃ + D_ρ and τ = τ̃ + D_τ gives

I = (ρ̃|r₁₂|τ̃) + (D_ρ|r₁₂|τ̃) + (ρ̃|r₁₂|D_τ) + (D_ρ|r₁₂|D_τ).

The error of the plain estimate therefore contains two terms that are linear in a residual. An estimate is called robust when its error is bilinear in the two residuals, and we get one by keeping the first three terms:

I_rob = (ρ|r₁₂|τ̃) + (ρ̃|r₁₂|τ) − (ρ̃|r₁₂|τ̃) = I_plain + λ_ρ Q_τ + λ_τ Q_ρ.   (12)

The second form follows from (11). It shows that the correction needs no integrals beyond those in (10), since the multipliers are already known. The remaining error is the fourth term, and because both residuals are chargeless, (7) and (8) give

I − I_rob = (D_ρ|r₁₂|D_τ),   |I − I_rob| ≤ ‖D_ρ‖ ‖D_τ‖.   (13)

For τ = ρ the error has a definite sign:

I_rob − I = ‖D_ρ‖² ≥ 0.   (14)

So the robust estimate of (ρ|r₁₂|ρ) is an upper bound. Adding fitting functions enlarges the set over which ‖D_ρ‖² is minimised, and hence cannot raise that bound.

7. The commutator density

For orbitals a and b of electron 1, and a′ and b′ of electron 2, consider

K = ∬a(r₁)a′(r₂) [T₁, r₁₂] b(r₁)b′(r₂) d³r₁ d³r₂,

where T₁ acts on electron 1 and [T₁, r₁₂] = T₁r₁₂ − r₁₂T₁. In the first term, hold r₂ fixed and move T₁ onto a by Green's second identity. To do so, cut out a small ball around r₁ = r₂, where r₁₂ is not differentiable. The factor r₁₂ and its gradient are bounded there, so the surface term vanishes with the area of the ball. The surface term at infinity vanishes because the orbitals decay exponentially. Thus

∫a T₁(r₁₂b) d³r₁ = ∫(Ta) r₁₂ b d³r₁.

The second term of the commutator already has the form a r₁₂ (Tb). Together they give

K = (C|r₁₂|τ),   C = (Ta)b − a(Tb),   τ = a′b′.   (15)

By the premises on the orbitals, C is a density in the sense of section 1. It is also a divergence. In ∇·(b∇a − a∇b) the two terms ∇a·∇b cancel and leave b∇²a − a∇²b, so

C = −½∇·(b∇a − a∇b).   (16)

By Gauss's theorem, the charge of C inside a large sphere equals the flux of −½(b∇a − a∇b) through its surface, and that flux tends to zero. Hence Q_C = 0. The argument has used neither orthogonality of a and b nor any eigenvalue equation for them.

You can therefore fit C as an ordinary density, by solving (10) with the same matrix, with Bᵢ = (fᵢ|r₁₂|C) and with the charge set to zero. Equations (12) and (13) become

K_rob = (C̃|r₁₂|τ̃) + λ_C Q_τ,   |K − K_rob| ≤ ‖D_C‖ ‖D_τ‖.   (17)

If a′ and b′ are orthogonal, Q_τ vanishes too, and the plain estimate is already robust. The commutator with T₂ follows by exchanging the electrons.

Since C is chargeless, it has a norm of its own. Its fit is chargeless as well, so (11) gives (C̃|r₁₂|D_C) = 0 and ‖C‖² = ‖C̃‖² + ‖D_C‖². For non-zero C, the ratio ‖D_C‖/‖C‖ thus lies between 0 and 1 and measures the relative error of the fitted potential.

8. A model of the H₂ bond

Place the nuclei on the z axis at ±R/2, with an assumed separation R = 1.4 bohr. Let χ(s) be a normalised s Gaussian centred on the axis at z = s, with an assumed exponent α = 0.4 bohr⁻². All the numbers below belong to this model. I define χ(s), a Gaussian g of unit charge and a symmetric pair G of unit charge by

χ(s) = (2α/π)^(3/4) exp(−α[x² + y² + (z − s)²]),
g(p, s) = (p/π)^(3/2) exp(−p[x² + y² + (z − s)²]),
G(p, s) = ½[g(p, s) + g(p, −s)].

Completing the square gives χ(s)χ(t) = exp(−α(s − t)²/2) g(2α, (s + t)/2). The overlap of the two atomic functions is therefore S = exp(−αR²/2) = 0.676, and the bonding orbital is σ = [χ(R/2) + χ(−R/2)]/√(2(1 + S)). With p = 2α from here on, the bond density per electron is

ρ = σ² = [G(p, R/2) + S G(p, 0)]/(1 + S),   Q_ρ = 1.

The integral I = (ρ|r₁₂|ρ) is the mean distance between two electrons that both occupy σ.

For the commutator take a = a′ = b′ = σ and b = χ(0), so that τ = ρ. Differentiation gives Tχ(s) = α(3 − 2α[x² + y² + (z − s)²])χ(s), and so

(Tχ(s))χ(0) − χ(s)(Tχ(0)) = 4α²s(z − s/2) χ(s)χ(0).

The product χ(s)χ(0) is a Gaussian centred at s/2, and multiplying it by 4α(z − s/2) amounts to differentiating it with respect to its centre. Adding the contributions of s = ±R/2 gives

C = W ∂G(p, s)/∂s at s = R/4,   W = αR exp(−αR²/8)/√(2(1 + S)).

The charge of G does not depend on s, which confirms Q_C = 0.

All the integrals follow from that between two Gaussians of unit charge, with exponents p and ζ and centres a distance d apart. Their convolution is a Gaussian of exponent μ = pζ/(p + ζ), displaced by d. The mean distance from a point to a sphere of radius r, centred a distance d away, is d + r²/(3d) for r < d and r + d²/(3r) for r > d. Integrating this with the weight 4πr²(μ/π)^(3/2) exp(−μr²) gives

J(μ, d) = [d + 1/(2μd)] erf(d√μ) + exp(−μd²)/√(πμ).

For small d this has the expansion J = [2/√(πμ)](1 + μd²/3 + …), which supplies its value and derivatives at d = 0. For two pairs,

(G(p, s)|r₁₂|G(ζ, t)) = ½[J(μ, |s − t|) + J(μ, s + t)],   (18)

and the integrals containing C are derivatives of (18) with respect to s and t.

As fitting functions I take f₁ = G(ζ₁, R/2) and f₂ = G(ζ₂, R/2) on the nuclei and f₃ = G(ζ₃, 0) at the midpoint, with assumed exponents ζ₁ = 0.5, ζ₂ = 1.0 and ζ₃ = 1.0 bohr⁻². Each has unit charge. The eigenvalues of A are −0.0941, −0.00337 and 5.96 bohr, two negative and one positive, as section 5 requires.

Solving (10) for the bond density, with the coefficients constrained to sum to 1, gives

c₁ = 0.2832, c₂ = 0.3824, c₃ = 0.3344, λ_ρ = −0.0113 bohr.

The mean distance between the electrons comes out as follows.

Direct, from (18): I = 1.916323 bohr
Plain: I_plain = 1.939017 bohr
Robust: I_rob = I_plain + 2λ_ρ = 1.916443 bohr

The robust value lies above the direct one by 1.198 × 10⁻⁴ bohr, and its error is less than a tenth of that of the plain value.

You can check this difference against the potential without using J. The transform of G(p, s) is exp(−k²/(4p)) cos(k_z s), so that of the residual D = D_ρ is u cos(k_z R/2) + v, with

u = exp(−k²/(4p))/(1 + S) − c₁ exp(−k²/(4ζ₁)) − c₂ exp(−k²/(4ζ₂)),
v = S exp(−k²/(4p))/(1 + S) − c₃ exp(−k²/(4ζ₃)).

Averaging its square over directions in (6), and writing j(ξ) = (sin ξ)/ξ, gives

(1/2π) ∫V_D² d³r = (4/π) ∫₀^∞ [½u²(1 + j(kR)) + 2uv j(kR/2) + v²]/k² dk.

Numerical quadrature yields 1.198 × 10⁻⁴ bohr, in agreement with (7) and (14).

For the commutator density, with the coefficients constrained to sum to zero, (10) gives 0.0070, 0.3364 and -0.3434 hartree as the coefficients of f₁, f₂ and f₃, and λ_C = 0.00211 hartree bohr. Equation (9) gives ‖D_C‖² = 1.80 × 10⁻⁵ hartree² bohr, which corresponds to ‖D_C‖/‖C‖ = 0.0945. The commutator integral comes out as follows.

Direct, from (18): K = 0.042807 hartree bohr
Plain: (C̃|r₁₂|ρ̃) = 0.040657 hartree bohr
Robust: K_rob = (C̃|r₁₂|ρ̃) + λ_C = 0.042772 hartree bohr

The robust value differs from the direct one by 3.51 × 10⁻⁵ hartree bohr in magnitude, within the bound ‖D_C‖ ‖D_ρ‖ = 4.64 × 10⁻⁵ hartree bohr that (17) sets from the errors of the two fitted potentials.